# Why eigenvalues alone do not determine how fast GMRES converges: verification in Python

```python
# Result under test: eigenvalues do not determine GMRES convergence.
# For nonzero lam_i, prod(z-lam_i) = z^n + sum c_j z^j; companion C e_j = e_{j+1},
# C e_n = -sum c_j e_{j+1}.  GMRES (x0=0) on (C,e_1): |r_k|=1 for k<n, r_n=0.
# With Krylov matrix K=[b,Ab,..]: A K = K C, |r_k|^2 = det G[0..k]/det G[1..k], G=K*K;
# any nonincreasing positive curve f_k occurs with any nonzero spectrum.
# eps_k = min over p(0)=1, deg<=k of max_i|p(lam_i)|; S = sum_j|l_j(0)| (Lagrange basis);
# kappa(V): eigenvector condition number; nu: lowest eigenvalue of Hermitian part.
# Example: chain, hopping -t, system (H-E)x=e_1; energies in Ha, energy scale s=1 Ha.
import numpy as np
import sympy as sp
from scipy.optimize import linprog
from scipy.sparse.linalg import gmres as scipy_gmres
from numpy.linalg import norm, cond, eigvalsh
rng = np.random.default_rng(7)

def gmres(A, b, kmax):
    """Arnoldi + least squares; returns true residual norms, last iterate, Hessenberg."""
    Q = np.zeros((len(b), kmax + 1), complex); H = np.zeros((kmax + 1, kmax), complex)
    beta = norm(b); Q[:, 0] = b / beta; res = [beta]
    for k in range(kmax):
        w = A @ Q[:, k]
        for _ in range(2):
            h = Q[:, :k + 1].conj().T @ w
            H[:k + 1, k] += h; w = w - Q[:, :k + 1] @ h
        H[k + 1, k] = norm(w)
        if norm(w) > 0:
            Q[:, k + 1] = w / norm(w)
        rhs = np.zeros(k + 2, complex); rhs[0] = beta
        x = Q[:, :k + 1] @ np.linalg.lstsq(H[:k + 2, :k + 1], rhs, rcond=None)[0]
        res.append(norm(b - A @ x))
    return np.array(res), x, H

def companion(lam):
    c = np.poly(lam)[::-1]; n = len(lam)
    C = np.eye(n, k=-1, dtype=complex); C[:, -1] = -c[:n]
    return C

def has_spectrum(A, lam):  # characteristic determinants agree at n points
    n = len(lam)
    zs = 3 * np.exp(1j * (0.3 + 2 * np.pi * np.arange(n) / n))
    return max(abs(np.linalg.det(z * np.eye(n) - A) / np.prod(z - lam) - 1) for z in zs) < 1e-8

def unitary(n):
    return np.linalg.qr(rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)))[0]

def prescribed(lam, f, Wo):
    f = np.append(f, 0.0); b = Wo @ np.sqrt(f[:-1]**2 - f[1:]**2)
    K = np.column_stack([b, Wo[:, :-1]])
    return K @ companion(lam) @ np.linalg.inv(K), b

def lagrange0(lam):
    return np.array([np.prod(np.delete(lam, j) / (np.delete(lam, j) - lam[j])) for j in range(len(lam))])

def sym_companion(c):
    n = len(c)
    return sp.Matrix(n, n, lambda i, j: -c[i] if j == n - 1 else int(i == j + 1))

def show(label, v, d=4):
    print(label + ": " + " ".join(f"{x:.{d}g}" for x in np.atleast_1d(np.real(v))))

# symbolic characteristic polynomial of a general companion matrix
z = sp.Symbol('z'); cs = sp.symbols('c0:5')
assert sp.expand((z * sp.eye(5) - sym_companion(cs)).det(method='berkowitz')
                 - z**5 - sum(cs[j] * z**j for j in range(5))) == 0

# random complex spectra: stagnation, prescribed curves, normal worst case, scale
for trial in range(40):
    m = int(rng.integers(3, 7))
    mu = rng.uniform(0.5, 1.5, m) * np.exp(2j * np.pi * rng.uniform(size=m))
    U = unitary(m); s = rng.uniform(0.7, 1.4)
    Ar = U @ (s * companion(mu / s)) @ U.conj().T
    r = gmres(Ar, U[:, 0], m)[0]
    assert has_spectrum(Ar, mu) and np.allclose(r[:m], 1, atol=1e-9) and r[m] < 1e-8
    f = np.sort(rng.uniform(0.2, 1, m))[::-1].copy(); f[2] = f[1]
    Ap, bp = prescribed(mu, f, U); r = gmres(Ap, bp, m)[0]
    assert has_spectrum(Ap, mu) and np.allclose(r[:m], f, atol=1e-7) and r[m] < 1e-7
    l0 = abs(lagrange0(mu))
    r = gmres(np.diag(mu), np.sqrt(l0 / l0.sum()), m - 1)[0]
    assert abs(r[-1] * l0.sum() - 1) < 1e-6
    # positive definite Hermitian part: one-step formula and contraction at each step
    X = rng.normal(size=(8, 8)); Y = rng.normal(size=(8, 8))
    M = 0.2 * X @ X.T + np.eye(8); Af = M + Y - Y.T
    bf = rng.normal(size=8); bf /= norm(bf); r = gmres(Af, bf, 7)[0]
    assert abs(r[1]**2 - (1 - (bf @ Af @ bf)**2 / norm(Af @ bf)**2)) < 1e-12
    assert np.all(r[1:] <= np.sqrt(1 - (eigvalsh(M)[0] / norm(Af, 2))**2) * r[:-1] + 1e-12)

# worked example
n, t, E = 6, sp.Rational(1, 4), -1
As = sp.Matrix(n, n, lambda i, j: -E if i == j else (-t if abs(i - j) == 1 else 0))
A = np.array(As, dtype=float); e1 = np.eye(n)[0]
lam = -E - 2 * float(t) * np.cos(np.arange(1, n + 1) * np.pi / (n + 1))
assert np.allclose(eigvalsh(A), lam, atol=1e-13)
c_exact = As.charpoly(z).all_coeffs()[::-1]; c = np.array(c_exact, dtype=float)
C = companion(lam).real
assert np.allclose(-C[:, -1], c[:n], atol=1e-12)
assert np.allclose(np.sort(np.linalg.eigvals(C).real), lam, atol=1e-8)
Ks = sp.Matrix.hstack(*[(As**k)[:, 0] for k in range(n)])
assert Ks.inv() * As * Ks == sym_companion(c_exact[:n])       # exact A K = K C
rA, xA, _ = gmres(A, e1, n); rC, xC, HC = gmres(C, e1, n)
G = Ks.T * Ks
for k in range(1, n):
    assert abs(float(G[:k + 1, :k + 1].det() / G[1:k + 1, 1:k + 1].det()) / rA[k]**2 - 1) < 1e-9
assert np.allclose(rC[:n], 1, atol=1e-14) and rC[n] < 1e-11 and rA[n] < 1e-12
assert np.allclose(xC, -c[1:] / c[0], atol=1e-10)
assert np.allclose(np.linalg.solve(C, e1), -c[1:] / c[0], atol=1e-10)
ritz = max(abs(np.linalg.eigvals(HC[:k, :k])).max() for k in range(1, n))
assert ritz < 1e-14
curve = np.array([1, 0.5, 0.5, 0.2, 0.2, 0.1])
P, bP = prescribed(lam, curve, np.eye(n)); P = P.real; rP = gmres(P, bP, n)[0]
assert has_spectrum(P, lam) and np.allclose(rP[:n], curve, atol=1e-7)
for B, b, r in ((A, e1, rA), (C, e1, rC), (P, bP, rP)):        # library GMRES agrees
    for k in range(1, n):
        x = scipy_gmres(B, b, restart=k, maxiter=1, atol=0.0)[0]
        assert abs(norm(b - B @ x) - r[k]) < 1e-7
x_restart = scipy_gmres(C, e1, restart=n - 1, maxiter=20, atol=0.0)[0]
r_restart = norm(e1 - C @ x_restart); assert abs(r_restart - 1) < 1e-12
rU = gmres(C, np.ones(n) / np.sqrt(n), n)[0]; assert rU[n - 1] < 0.99
V = np.linalg.eig(C)[1]; r_eig = gmres(C, V[:, 0], 1)[0][1]; assert r_eig < 1e-11
W = np.vander(lam, increasing=True); assert np.allclose(W @ C, np.diag(lam) @ W, atol=1e-11)
# min-max values by linear programming: maximise p(0) with |p(lam_i)| <= 1
cen, hw = (lam[-1] + lam[0]) / 2, (lam[-1] - lam[0]) / 2
eps, cheb = [1.0], [1.0]
for k in range(1, n):
    T = np.polynomial.chebyshev.chebvander((cen - lam) / hw, k)
    T0 = np.polynomial.chebyshev.chebvander(np.array([cen / hw]), k)[0]
    lp = linprog(-T0, A_ub=np.vstack([T, -T]), b_ub=np.ones(2 * n), bounds=(None, None))
    assert lp.status == 0
    eps.append(-1 / lp.fun); cheb.append(1 / np.cosh(k * np.arccosh(cen / hw)))
eps, cheb = np.array(eps), np.array(cheb); l0 = lagrange0(lam); S = abs(l0).sum()
assert abs(eps[-1] * S - 1) < 1e-6
assert np.all(eps <= cheb * (1 + 1e-7)) and np.all(rA[:n] <= eps * (1 + 1e-7))
assert np.all(rC[1:n] > eps[1:]) and np.all(rC[:n] <= cond(V) * eps)
assert all(cond(V * np.exp(rng.normal(size=n))) >= S for _ in range(500)) and cond(V) >= S
nuA, nuC = eigvalsh(A)[0], eigvalsh((C + C.T) / 2)[0]
qA = np.sqrt(1 - (nuA / norm(A, 2))**2)
assert nuA > 0 > nuC and np.all(rA[1:] <= qA * rA[:-1])
# all eigenvalues equal to one; roots of unity
J = sym_companion(sp.Poly((z - 1)**n, z).all_coeffs()[::-1][:n])
rJ = gmres(np.array(J, dtype=float), e1, n)[0]
assert (J - sp.eye(n)).rank() == n - 1 and np.allclose(rJ[:n], 1) and rJ[n] < 1e-11
roots = np.exp(2j * np.pi * np.arange(n) / n); Z = companion(roots)
rZ = gmres(Z, e1, n)[0]; SZ = abs(lagrange0(roots)).sum()
assert np.allclose(Z.conj().T @ Z, np.eye(n), atol=1e-13) and abs(SZ - 1) < 1e-13
assert np.allclose(rZ[:n], 1, atol=1e-13)
F, bF = prescribed(roots, 0.25**np.arange(n), np.eye(n)); rF = gmres(F, bF, n - 1)[0]
assert has_spectrum(F, roots) and np.allclose(rF, 0.25**np.arange(n), atol=1e-7)

print(f"input: n = {n}, t = {float(t)} Ha, E = {float(E)} Ha, scale s = 1 Ha")
show("eigenvalues of H-E (Ha)", lam, 6)
show("centre c, half-width d (Ha)", [cen, hw], 6)
show("c/d (dimensionless)", cen / hw, 6)
show("c_0..c_5 (Ha^(6-j))", c[:n], 7)
print("residual norms are dimensionless; k = 0..5 unless stated")
show("chain, b=e1", rA[:n])
show("companion, b=e1", rC[:n])
show("companion, uniform b", rU[:n])
show("prescribed curve (input)", curve)
show("components h_k of b for that curve", bP)
show("GMRES on prescribed matrix", rP[:n])
print(f"k=6 residuals chain, companion, prescribed: {rA[n]:.0e} {rC[n]:.0e} {rP[n]:.0e}")
show("exact |r_1|^2 chain from Gram determinants", float(G[:2, :2].det() / G[1, 1]), 6)
show("eps_k, linear program", eps)
show("Chebyshev bound 1/T_k(c/d)", cheb)
show("Lagrange values l_j(0)", l0, 5)
show("S and 1/S", [S, 1 / S], 5)
show("kappa(V) companion, unit columns", cond(V))
show("kappa(V)*eps_k companion", cond(V) * eps)
show("kappa_2 of chain, companion, prescribed", [cond(A), cond(C), cond(P)])
show("2-norm of chain, companion (Ha)", [norm(A, 2), norm(C, 2)])
show("nu of chain, companion (Ha)", [nuA, nuC])
show("field-of-values contraction factor, chain", qA)
show("solution chain (1/Ha)", xA, 5)
show("solution companion (1/Ha)", xC, 5)
show("largest |Ritz value| companion, k<6 (Ha)", ritz)
show("GMRES(5) residual after 20 restarts, companion", r_restart)
print(f"companion, b = eigenvector, |r_1|: {r_eig:.0e}")
show("all eigenvalues 1 Ha, companion", rJ[:n])
show("roots of unity: S", SZ)
show("roots of unity, unitary companion", rZ[:n])
show("roots of unity, curve 0.25^k", rF)
print("all good")
```

Printed output:

```
input: n = 6, t = 0.25 Ha, E = -1.0 Ha, scale s = 1 Ha
eigenvalues of H-E (Ha): 0.549516 0.688255 0.88874 1.11126 1.31174 1.45048
centre c, half-width d (Ha): 1 0.450484
c/d (dimensionless): 2.21983
c_0..c_5 (Ha^(6-j)): 0.7106934 -4.796875 13.14844 -18.75 14.6875 -6
residual norms are dimensionless; k = 0..5 unless stated
chain, b=e1: 1 0.2425 0.06428 0.01721 0.00461 0.001235
companion, b=e1: 1 1 1 1 1 1
companion, uniform b: 1 0.9963 0.7502 0.4986 0.4814 0.4396
prescribed curve (input): 1 0.5 0.5 0.2 0.2 0.1
components h_k of b for that curve: 0.866 0 0.4583 0 0.1732 0.1
GMRES on prescribed matrix: 1 0.5 0.5 0.2 0.2 0.1
k=6 residuals chain, companion, prescribed: 1e-15 3e-14 3e-13
exact |r_1|^2 chain from Gram determinants: 0.0588235
eps_k, linear program: 1 0.4505 0.1068 0.02319 0.005664 0.001282
Chebyshev bound 1/T_k(c/d): 1 0.4505 0.1129 0.02696 0.006417 0.001527
Lagrange values l_j(0): 71.233 -184.67 222.37 -177.85 96.893 -26.987
S and 1/S: 780 0.0012821
kappa(V) companion, unit columns: 5.111e+04
kappa(V)*eps_k companion: 5.111e+04 2.303e+04 5458 1185 289.5 65.53
kappa_2 of chain, companion, prescribed: 2.64 1127 1.765e+04
2-norm of chain, companion (Ha): 1.45 28.3
nu of chain, companion (Ha): 0.5495 -11.36
field-of-values contraction factor, chain: 0.9255
solution chain (1/Ha): 1.0718 0.28719 0.07695 0.020611 0.0054964 0.0013741
solution companion (1/Ha): 6.7496 -18.501 26.383 -20.666 8.4425 -1.4071
largest |Ritz value| companion, k<6 (Ha): 0
GMRES(5) residual after 20 restarts, companion: 1
companion, b = eigenvector, |r_1|: 2e-15
all eigenvalues 1 Ha, companion: 1 1 1 1 1 1
roots of unity: S: 1
roots of unity, unitary companion: 1 1 1 1 1 1
roots of unity, curve 0.25^k: 1 0.25 0.0625 0.01563 0.003906 0.0009766
all good
```
